# Schottky barrier with a finite layer of strain-induced polarization charge

A metal occupies $x<0$ and an $n$-type piezoelectric semiconductor $x>0$. The donors, of density $N$, are fully ionized, and the static permittivity at fixed strain is $\varepsilon$. The polar $c$ axis points into the semiconductor. A uniform uniaxial strain $s$ along it, positive in tension, produces the bulk polarization $P=e_{33}s$.

Next to the metal is a transition layer of thickness $w$, across which the strain-induced polarization grows linearly from zero to its bulk value. Apart from its donors, the layer holds no fixed charge at zero strain: spontaneous polarization is taken as compensated, with its effect included in the unstrained barrier. There are no interface states.

The conduction-band edge at $x=0$ is held at an energy $\Phi_0$ above the metal Fermi level. Deep in the semiconductor it lies $\phi_n$ above the local Fermi level. With forward bias $V>0$, the band bending in volts is
$$\psi=V_{bi}-V,\qquad V_{bi}=(\Phi_0-\phi_n)/q .$$
Let $qy(x)$ be the band edge measured from its bulk value, so that $y(0)=\psi$ and the electrostatic potential is $-y$. Here $q>0$ is the elementary charge, $T$ is the temperature and $V_T=k_BT/q$.

## (a) Charge and band profile

**Find the strain-induced charge density. Then find $y(x)$ and the depletion width $W$, assuming $W>w$.**

**Solution.** In the layer $P(x)=e_{33}s\,x/w$. Bound charge is minus the divergence of polarization, so its signed number density $\rho$ obeys
$$q\rho=-\frac{dP}{dx}=-\frac{e_{33}s}{w}.$$
Tension therefore puts negative charge at this contact. Reversing the strain or the crystal axis reverses the sign. The opposite bound charge lies at the remote end of the crystal, beyond the neutral bulk.

In the depletion approximation there are no electrons for $x<W$ and no net charge for $x>W$. Since the electrostatic potential is $-y$, Poisson's equation reads
$$y''=\frac q\varepsilon\,[N+\rho\,\theta(w-x)],\qquad y(W)=y'(W)=0,$$
where $\theta$ is the unit step. Outside the layer, integration back from $W$ gives
$$y'=-\frac{qN}{\varepsilon}(W-x),\qquad y=\frac{qN}{2\varepsilon}(W-x)^2 .$$
Inside it, continuity of $y'$ at $w$ gives
$$y'=-\frac q\varepsilon[N(W-w)+(N+\rho)(w-x)]
=-\frac q\varepsilon[N(W-x)+\rho(w-x)].$$
A second integration, with $y$ continuous at $w$, yields
$$y=\frac q{2\varepsilon}\left[N(W-x)^2+\rho(w-x)^2\right],\qquad 0<x<w .$$
Setting $y(0)=\psi$ fixes the width:
$$W^2=\frac{2\varepsilon\psi}{qN}-\frac{\rho w^2}{N}.$$
Positive layer charge supplies part of the band bending and shortens the depletion region; negative charge lengthens it. The assumption $W>w$ requires $2\varepsilon\psi/q>(N+\rho)w^2$. This is necessary but not sufficient. Electrons reach the layer once $y(w)=qN(W-w)^2/2\varepsilon$ falls to a few $V_T$, with $V_T=k_BT/q$, so strong positive charge spoils the solution well before $W$ shrinks to $w$.

## (b) The barrier seen by capacitance

**Find the small-signal capacitance per area and the barrier inferred from the voltage intercept of $1/C^2$. What changes if the layer charge is not uniform?**

**Solution.** The semiconductor charge per area is $Q=q(NW+\rho w)$. At fixed strain a voltage change moves only the depletion edge, so $dQ=qN\,dW$. Differentiating the width relation gives $d\psi=(qN/\varepsilon)W\,dW$. Hence
$$C=\frac{dQ}{d\psi}=\frac{\varepsilon}{W},\qquad
\frac1{C^2}=\frac{2}{q\varepsilon N}\left(V_{bi}-V-\frac{q\rho w^2}{2\varepsilon}\right).$$
The slope still gives the donor density, but the intercept moves. Multiplying it by $q$ and adding $\phi_n$ gives the capacitance barrier
$$\boxed{\Phi_{CV}=\Phi_0-\frac{q^2\rho w^2}{2\varepsilon}
=\Phi_0+\frac{q\,e_{33}s\,w}{2\varepsilon}}.$$
Geometrically, this is the outer parabola extended to $x=0$. It is not the actual band edge there, which remains at $\Phi_0$.

For a nonuniform $\rho(x)$, multiply Poisson's equation by $x$ and integrate by parts:
$$\int_0^W x y''\,dx=[xy']_0^W-\int_0^W y'\,dx=y(0)=\psi .$$
Therefore
$$\frac{NW^2}{2}+\int_0^w x\rho(x)\,dx=\frac{\varepsilon\psi}{q},$$
and the shift becomes $\Delta\Phi_{CV}=-(q^2/\varepsilon)\int_0^w x\rho\,dx$. The first moment matters because the charge and its image in the metal form a dipole layer. At fixed sheet charge the shift vanishes as $w\to0$: charge lying on an ideal metal is screened at zero distance.

The depletion edge is not perfectly sharp. With bulk-equilibrium electrons, Poisson's equation outside the layer is $y''=(qN/\varepsilon)(1-e^{-y/V_T})$. Multiplying by $2y'$ and integrating from the bulk gives
$$(y')^2=\frac{2qN}{\varepsilon}\left[y-V_T(1-e^{-y/V_T})\right]
\simeq\frac{2qN}{\varepsilon}(y-V_T)$$
for $y\gg V_T$. Thus $\psi$ is replaced by $\psi-V_T$ in the width. The raw intercept falls by $V_T$ with or without strain, so its strain-induced shift is unchanged at this order.

## (c) The highest point of the band

**Find the band maximum for both signs of charge. At what charge does it leave the metal?**

**Solution.** For $\rho\ge0$, both terms in the bracket for $y'$ are nonnegative and $y$ falls throughout the depletion region. The maximum stays at the metal, at $\Phi_0$; positive charge makes the spike steeper without lowering its top.

For $\rho<0$, the slope at the metal is
$$y'(0)=\frac q\varepsilon(|\rho|w-NW).$$
The slope is linear inside the layer and negative at $w$. If $y'(0)\le0$, the maximum therefore remains at the metal. If $y'(0)>0$, then $|\rho|w>NW>Nw$, hence $|\rho|>N$, and the slope vanishes once, at
$$x_m=\frac{|\rho|w-NW}{|\rho|-N}.$$
In the layer,
$$y=\psi+\frac q\varepsilon(|\rho|w-NW)x-\frac{q}{2\varepsilon}(|\rho|-N)x^2 .$$
Substituting $x_m$ gives the rise of the maximum:
$$\boxed{\Delta\Phi_m=\frac{q^2(|\rho|w-NW)^2}{2\varepsilon(|\rho|-N)}}.$$

At threshold $|\rho|w=NW$. Let $W_0^2=2\varepsilon\psi/(qN)$ be the squared unstrained width, so that $W^2=W_0^2+|\rho|w^2/N$. Squaring the threshold condition gives
$$|\rho|^2-N|\rho|-\frac{N^2W_0^2}{w^2}=0,\qquad
|\rho|_{th}=\frac N2\left(1+\sqrt{1+\frac{4W_0^2}{w^2}}\right).$$
For $W_0\gg w$ this is approximately $|\rho|w=NW_0$: the layer must hold as much negative charge as the unstrained depletion region holds positive charge.

Above threshold the two barrier shifts have the ratio
$$\frac{\Delta\Phi_m}{\Delta\Phi_{CV}}=
\frac{[1-NW/(|\rho|w)]^2}{1-N/|\rho|}<1 .$$
The inequality follows from $NW/(|\rho|w)>N/|\rho|$. The ratio approaches one when $|\rho|w\gg NW$, but the difference does not vanish. Subtracting the two shifts gives
$$\Delta\Phi_{CV}-\Delta\Phi_m=\frac{q^2N\,(2|\rho|wW-|\rho|w^2-NW^2)}{2\varepsilon(|\rho|-N)}\simeq\frac{q^2NWw}{\varepsilon}$$
in that limit, which grows with $W$. For the bare band edge, the capacitance shift can therefore replace the rise of the maximum in an exponent only when this difference is much smaller than $k_BT$, as it is at sufficiently light doping. The image force of part (f) moves the top and can shrink the difference considerably.

## (d) Current

**How does strain change the current limited by thermionic emission, and by diffusion? Find the ideality factor caused by motion of the maximum.**

**Solution.** Let $\Phi_m$ be the height of the maximum above the metal Fermi level, and $m$ the isotropic effective mass. A full Maxwell distribution in equilibrium with the semiconductor would have density $N_C\exp[-(\Phi_m-qV)/k_BT]$ at the top, where $N_C=2(mk_BT/2\pi\hbar^2)^{3/2}$. The one-way Maxwell flux is this density times $\sqrt{k_BT/2\pi m}$. Subtracting the flux from the metal gives
$$J=A^*T^2e^{-\Phi_m/k_BT}(e^{V/V_T}-1),\qquad
A^*=\frac{qmk_B^2}{2\pi^2\hbar^3}.$$
This form requires nondegenerate electrons and little scattering near the top.

The top depends on bias. At fixed strain, $dW/dV=-\varepsilon/(qNW)$, so above threshold
$$\frac{d(\Delta\Phi_m/q)}{dV}
=\frac q\varepsilon\,\frac{|\rho|w-NW}{|\rho|-N}\,(-N)\frac{dW}{dV}
=\frac{x_m}{W}.$$
For $V\gg V_T$, $d\ln J/d(V/V_T)=1-x_m/W$, and the ideality factor is $1/(1-x_m/W)$. Forward bias raises the barrier slightly because the maximum lies a distance $x_m$ inside a voltage divider of length $W$.

If scattering limits transport, let $n$ be the electron density, $D$ the diffusion constant and $G$ the electron flux toward the metal. Then
$$G=D\left(n'+\frac{n y'}{V_T}\right),\qquad
Ge^{y/V_T}=D\frac{d}{dx}(ne^{y/V_T}).$$
Take $n(W)=N$ and metal equilibrium at the interface, $n(0)=Ne^{-V_{bi}/V_T}$. Integration gives
$$G=\frac{DN(1-e^{-V/V_T})}{\int_0^W e^{y/V_T}dx}.$$
For positive charge, $y\simeq\psi-F_0x$ near the metal, with $F_0=q(NW+\rho w)/\varepsilon$. If the layer is much thicker than $V_T/F_0$, this region contributes about $(V_T/F_0)e^{\psi/V_T}$. The outer parabola contributes about $(V_T/F_w)e^{y(w)/V_T}$, where $F_w=qN(W-w)/\varepsilon$ and $\psi-y(w)>|\Delta\Phi_{CV}|/q$. When $F_0/F_w\ll\exp(|\Delta\Phi_{CV}|/k_BT)$ the first part dominates, and to leading order strain multiplies the current by the ratio of interface fields, not by $\exp(-\Delta\Phi_{CV}/k_BT)$. At light doping $F_w$ is small, the second part dominates, and the factor is instead roughly $(W/W_0)\exp(|\Delta\Phi_{CV}|/k_BT)$, which lies below the exponential because $W<W_0$: with the parameters of (e) in compression but $N=10^{15}$ cm⁻³, the factor is 14, against a field ratio of 56 and an exponential of 20, and at still lighter doping it passes through a broad maximum near 17, between $10^{14}$ and $10^{12}$ cm⁻³, then falls slowly because $V_{bi}$ shrinks as $N$ decreases. For a thin layer, $w\ll V_T/F_0$, the integral comes mostly from the outer parabola, and the factor does approach $\exp(-\Delta\Phi_{CV}/k_BT)$. But since $2|\Delta\Phi_{CV}|/q<F_0w$, the shift is then much smaller than $k_BT$, and strain hardly changes the current.

## (e) A ZnO-like contact

**Evaluate the model at 300 K and zero bias for strains of $\pm0.5\%$, with $\varepsilon/\varepsilon_0=8.7$, $m=0.28$ electron masses, $e_{33}=1.2$ C/m², $N=10^{17}$ cm⁻³, $\Phi_0=0.70$ eV and $w=2$ nm.**

**Solution.** The relation $\phi_n=k_BT\ln(N_C/N)$ gives 0.0935 eV, so $V_{bi}=0.6065$ V and $W_0=76.4$ nm. The polarization magnitude is $1.2\times0.005=0.006$ C/m², or 0.60 µC/cm². Spread over 2 nm it gives $|\rho|=1.87\times10^{19}$ cm⁻³. The capacitance shift has magnitude
$$\frac{|\Delta\Phi_{CV}|}{q}=\frac{0.006\times2\times10^{-9}}
{2\times8.7\times8.854\times10^{-12}}\ \text{V}=0.0779\ \text{V}.$$
Thus $\Phi_{CV}$ is 0.778 eV in tension and 0.622 eV in compression.

In tension $W=81.1$ nm. Since $|\rho|=187.2N$,
$$x_m=\frac{187.2\times2-81.1}{187.2-1}\ \text{nm}=1.58\ \text{nm},$$
and the maximum rises by 48 meV. A finite-volume Newton solution of Poisson's equation including the electrons gives 48.6 meV. The threshold strain is 0.103%. With the zero-bias width, the ideality formula gives 1.02; at 0.4 V forward bias it gives 1.03.

With $A^*=33.65$ A cm⁻² K⁻², the thermionic prefactor $J_0=A^*T^2e^{-\Phi_m/k_BT}$ falls from $5.3\times10^{-6}$ to $8.2\times10^{-7}$ A/cm², a ratio of 0.16. Using the capacitance shift would give 0.049. Numerical integration of the diffusion formula gives 0.093. It is below 0.16 because the integral also counts the width of the barrier top, which is greater in tension.

In compression $W=71.3$ nm and the thermionic barrier of the bare model is unchanged. The interface field rises from 0.159 to 0.927 MV/cm, a factor of 5.8. The full diffusion integral gives a current ratio of 4.7; the difference comes from two terms omitted in the leading estimate: curvature inside the layer adds about 17% to the integral, and the outer parabola about 10%. The capacitance shift in an exponent would give 20. The diffusion ratios are a limiting case that needs a mean free path short compared with $V_T/F_0$, here 0.28 nm in compression. A mobility of 100 to 200 cm²/V s gives a mean free path of 3.5 to 7 nm, longer than the layer, so such a contact lies nearer the thermionic limit.

## (f) Image force, tunnelling and real contacts

**Which neglected effects can change these conclusions?**

**Solution.** An electron at distance $x$ from the metal has image energy $-q^2/(16\pi\varepsilon x)$. Electrons can also tunnel below the top. For band edge $E_C(x)$, the WKB transmission is
$$\mathcal T(E)=\exp\left[-\frac2\hbar\int_{E_C>E}\sqrt{2m(E_C-E)}\,dx\right].$$
Taking $\mathcal T=1$ above the top $\Phi_t$ defines an effective barrier through
$$e^{-\Phi_{\rm eff}/k_BT}=e^{-\Phi_t/k_BT}
+\frac1{k_BT}\int_{\phi_n}^{\Phi_t}\mathcal T(E)e^{-E/k_BT}\,dE .$$
Trapezoidal integration, with the static permittivity in the image term, gives at zero bias:

| Strain | Top with image force (eV) | $\Phi_{\rm eff}$ (eV) |
|---|---:|---:|
| $+0.5\%$ | 0.724 | 0.708 |
| 0 | 0.649 | 0.636 |
| $-0.5\%$ | 0.587 | 0.567 |

The effective shifts are $+72$ and $-69$ meV, with current ratios 0.061 and 14. The last digits depend on the transmission model. The parabolic-top form $\mathcal T=1/(1+e^{S})$, with $S$ the WKB exponent, gives $+74$ and $-66$ meV. A direct solution of the Schrödinger equation, with the same mass in the metal and the image term cut off 1 to 10 eV below the Fermi level, raises each $\Phi_{\rm eff}$ by about 30 to 50 meV through quantum reflection but gives shifts of 68 to 70 meV in size. The shifts are thus good to about 4 meV, and the ratios lie near 0.06 to 0.07 and 13 to 15. These corrections are therefore not small. In compression they supply the whole lowering of the emission barrier. The image force also holds the top off the metal at any strain, so the threshold of (c) disappears: the top rises by 7 meV at 0.05% tension and by 15 meV at 0.10%. For the same reason the unstrained contact, whose top lies at about 1.6 nm, already has an ideality factor of 1.02 at the zero-bias width, so that value is not a sign of strain. Both shifts also lie near the capacitance value of 78 meV.

The profile explains this only in part. At fixed $x\ge w$, strain changes the band edge by
$$\frac{q^2N}{2\varepsilon}\left[(W-x)^2-(W_0-x)^2\right]
=\Delta\Phi_{CV}-\frac{q^2N}{\varepsilon}x(W-W_0).$$
At $x=w$ the last term is only about 2 meV here. Emission governed by the region just beyond the layer would thus follow $\Phi_{CV}$ closely; farther out the difference grows in proportion to $x$, reaching about 10 meV at 10 nm. With the image force, the top lies where $q/(16\pi\varepsilon x^2)=-y'(x)$. In tension this is at about 1.9 nm, near the end of the layer, but in compression it is at about 0.8 nm, well inside it. These positions depend on the static permittivity used here; a smaller, high-frequency value in the image term would lower both tops and move them outward. The closeness of both shifts to 78 meV is shown here only for this example and should not be taken as a general rule.

Interface states reduce the response. Suppose a plane at depth $\delta\ll W$ has $D_{it}$ states per area and energy, in equilibrium with the metal. A band rise $q\Delta y$ empties $D_{it}q\Delta y$ states per area, and their positive charge lowers $y$ at the plane by $(q/\varepsilon)\delta D_{it}q\Delta y$. Hence
$$\Delta y=\frac{\Delta y_0}{1+q^2D_{it}\delta/\varepsilon},$$
where $\Delta y_0$ is the unscreened change. For $D_{it}=10^{13}$ cm⁻² eV⁻¹ and $\delta=1$ nm the factor is 0.83, a reduction of 17% in the band change at that plane. The capacitance shift and the rise of the maximum are also reduced, but not by exactly this factor.

The material parameters are rough values for ZnO, but a strain of 0.5% is large for a bulk crystal and better suited to thin wires. If the sides of a wire are free, it also contracts laterally, which adds a contribution through $e_{31}$ that $P=e_{33}s$ omits. Uniform strain is itself an idealization. In mechanical equilibrium the stress along $c$ is uniform, and a junction field $F$ adds a strain $e_{33}F/c_{33}$, where $c_{33}$ is the elastic constant. With $c_{33}\approx210$ GPa this is about 0.05% at the interface in compression, and $e_{33}^2/(c_{33}\varepsilon)\approx0.09$, so corrections of order 10% are left out. The thickness $w$ is an assumption, and the capacitance shift is proportional to it: the same sheet charge in a 0.5 nm layer gives a capacitance shift of 19 meV instead of 78 meV. A continuum layer that thin is itself doubtful. A deformation potential of roughly 3 eV adds a band-edge shift of about 15 meV, which does not reverse with the polar axis. Spontaneous polarization in ZnO is some five to ten times the strain-induced value used here, so a strain-dependent change in its compensation could alter the result substantially. Degeneracy is minor, since $N/N_C=0.027$. Full ionization is only approximate. A hydrogenic donor with this mass and permittivity is 50 meV deep, about a quarter of such donors are neutral in the bulk, and $\phi_n$ rises to 0.100 eV. The strain-induced shifts of the capacitance barrier and of the band maximum change by less than 1 meV. The zero-bias bending, 0.61 V at the metal and 0.65 V at the maximum in tension, is well below the band gap, so avalanche multiplication is not expected at this bias; large reverse bias needs a separate calculation.
